# Quasiparticle Hamiltonian and Fermi surface for a matrix self-energy: a numerical check

```python
"""Quasiparticle Hamiltonian for a matrix self-energy.

Result under test: with A(k) = H(k) + Sigma(k,0) - mu and
Z = [1 - dSigma/domega(0)]^(-1), the low-energy Green's function is
G = Z^(1/2) [omega - HQP]^(-1) Z^(1/2), HQP = Z^(1/2) A Z^(1/2).
The Fermi surface is that of A.  If A u = 0, |u| = 1, then the residue
of G is Zk u u^+, 1/Zk = u^+ Z^(-1) u, the velocity is Zk u^+ (grad A) u,
and the eigenvector of HQP is proportional to Z^(-1/2) u.
Energies in eV from the chemical potential, lengths in angstrom.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq


def matrix_power(matrix, power):
    values, vectors = np.linalg.eigh(matrix)
    return (vectors * values**power) @ vectors.conj().T


# ---- General test: three orbitals coupled to auxiliary levels ----------
rng = np.random.default_rng(7)


def random_complex(rows, columns):
    return rng.normal(size=(rows, columns)) + 1j * rng.normal(size=(rows, columns))


def hermitian(matrix):
    return 0.5 * (matrix + matrix.conj().T)


aux_levels = np.array([-2.0, -1.3, 1.2, 1.9])
h_const = 0.5 * hermitian(random_complex(3, 3))
h_cos = 0.5 * hermitian(random_complex(3, 3))
v_const = 0.3 * random_complex(3, 4)
v_sin = 0.1 * random_complex(3, 4)


def orbital_block(k):
    return h_const + np.cos(k) * h_cos + k * np.diag([3.0, 5.0, 8.0])


def coupling(k):
    return v_const + np.sin(k) * v_sin


def extended(k):
    v = coupling(k)
    return np.block([[orbital_block(k), v], [v.conj().T, np.diag(aux_levels)]])


def sigma_aux(k, omega):
    v = coupling(k)
    return (v / (omega - aux_levels)) @ v.conj().T


def static_aux(k):
    return orbital_block(k) + sigma_aux(k, 0.0)


def inverse_z_aux(k, step=1e-4):
    slope = (sigma_aux(k, step) - sigma_aux(k, -step)) / (2 * step)
    return np.eye(3) - slope


def qp_aux(k):
    root = matrix_power(inverse_z_aux(k), -0.5)
    return root @ static_aux(k) @ root


def nearest_zero(matrix):
    values, vectors = np.linalg.eigh(matrix)
    index = np.argmin(abs(values))
    return values[index], vectors[:, index]


k_cross = brentq(lambda k: np.linalg.eigvalsh(extended(k))[3], -5, 5, xtol=1e-13)
step = 1e-4
slope_full = (np.linalg.eigvalsh(extended(k_cross + step))[3]
              - np.linalg.eigvalsh(extended(k_cross - step))[3]) / (2 * step)
slope_qp = (nearest_zero(qp_aux(k_cross + step))[0]
            - nearest_zero(qp_aux(k_cross - step))[0]) / (2 * step)
psi = nearest_zero(extended(k_cross))[1][:3]
energy_qp, v_general = nearest_zero(qp_aux(k_cross))
u_general = nearest_zero(static_aux(k_cross))[1]
z_inverse = inverse_z_aux(k_cross)
zk_general = 1 / (u_general.conj() @ z_inverse @ u_general).real
grad_static = (static_aux(k_cross + step) - static_aux(k_cross - step)) / (2 * step)
slope_formula = zk_general * (u_general.conj() @ grad_static @ u_general).real
v_formula = matrix_power(z_inverse, 0.5) @ u_general
v_formula /= np.linalg.norm(v_formula)
assert abs(energy_qp) < 1e-9
assert abs(slope_full - slope_formula) < 1e-5 * abs(slope_full)
assert abs(slope_full - slope_qp) < 1e-5 * abs(slope_full)
assert np.allclose(np.outer(psi, psi.conj()),
                   zk_general * np.outer(u_general, u_general.conj()), atol=1e-6)
assert abs(abs(np.vdot(v_general, v_formula)) - 1) < 1e-8

# ---- Two-orbital square lattice with a prescribed causal self-energy ----
# Its imaginary part is local and goes as omega^2 at low energy; in a real
# two-dimensional Fermi liquid it goes as omega^2 ln(1/|omega|).
LATTICE = 4.0
HOP = np.array([0.3, 0.5])
HYBRID = 0.3
ONSITE = np.array([1.5, 1.4])
SHIFT = np.array([-0.2, 0.2])      # Sigma(0), diagonal
LAMBDA = np.array([3.0, 0.25])     # minus dSigma/domega at zero
WIDTH = 2.0
HBAR_EV = constants.hbar / constants.e


def static_matrix(k, shift=SHIFT):
    cx, cy = np.cos(LATTICE * np.asarray(k))
    matrix = np.diag(ONSITE + shift - 2 * HOP * (cx + cy))
    matrix[0, 1] = matrix[1, 0] = 2 * HYBRID * (cx - cy)
    return matrix


def dynamic_sigma(omega, lam):
    return lam * WIDTH**2 * omega / (omega + 1j * WIDTH)**2


def qp_matrix(k, lam=LAMBDA):
    root = 1 / np.sqrt(1 + lam)
    return root[:, None] * static_matrix(k) * root


def inverse_green(k, omega, lam=LAMBDA):
    return np.diag(omega - dynamic_sigma(omega, lam)) - static_matrix(k)


def pole(k, lam=LAMBDA):
    """Complex zero of det G^(-1), by Newton iteration."""
    omega = complex(np.linalg.eigvalsh(qp_matrix(k, lam))[0])

    def determinant(x):
        m = inverse_green(k, x, lam)
        return m[0, 0] * m[1, 1] - m[0, 1] * m[1, 0]

    for _ in range(40):
        slope = (determinant(omega + 1e-6) - determinant(omega - 1e-6)) / 2e-6
        change = determinant(omega) / slope
        omega -= change
        if abs(change) < 1e-14:
            break
    assert abs(determinant(omega)) < 1e-11
    return omega


def residue(k, radius=0.04, points=96):
    centre = pole(k)
    offsets = radius * np.exp(2j * np.pi * np.arange(points) / points)
    return sum(np.linalg.inv(inverse_green(k, centre + d)) * d
               for d in offsets) / points


def direction(degrees):
    return np.array([np.cos(np.radians(degrees)), np.sin(np.radians(degrees))])


def static_fermi(degrees, shift=SHIFT):
    unit = direction(degrees)
    return brentq(lambda r: np.linalg.eigvalsh(static_matrix(r * unit, shift))[0],
                  0.02, np.pi / LATTICE, xtol=1e-13)


# Causality: spectral integrals against the closed self-energy.
def im_sigma(x):
    return dynamic_sigma(x, 1.0).imag


slope_integral = 2 * quad(lambda x: im_sigma(x) / x**2, 0, np.inf)[0] / np.pi
slope_direct = ((dynamic_sigma(1e-4, 1.0) - dynamic_sigma(-1e-4, 1.0)) / 2e-4).real
assert abs(slope_integral - slope_direct) < 1e-6
upper_integral = 2j * quad(lambda x: im_sigma(x) / (1 + x**2), 0, np.inf)[0] / np.pi
assert abs(upper_integral - dynamic_sigma(1j, 1.0)) < 1e-7

# Same occupied region for any positive Z, including non-diagonal Z.
grid = (np.arange(40) + 0.5) * 2 * np.pi / (40 * LATTICE)
random_root = matrix_power(np.array([[0.45, 0.2], [0.2, 0.6]]), 0.5)
inside_static = inside_qp = inside_bare = 0
for kx in grid:
    for ky in grid:
        a_k = static_matrix((kx, ky))
        n_static = np.sum(np.linalg.eigvalsh(a_k) < 0)
        n_qp = np.sum(np.linalg.eigvalsh(qp_matrix((kx, ky))) < 0)
        n_mixed = np.sum(np.linalg.eigvalsh(random_root @ a_k @ random_root) < 0)
        assert n_static == n_qp == n_mixed
        inside_static += n_static
        inside_qp += n_qp
        inside_bare += np.sum(np.linalg.eigvalsh(static_matrix((kx, ky), 0 * SHIFT)) < 0)

z_orbital = 1 / (1 + LAMBDA)
print(f"lattice constant = {LATTICE:.1f} angstrom")
print(f"hoppings t1, t2, hybridization t12 = {HOP[0]:.1f}, {HOP[1]:.1f}, {HYBRID:.1f} eV")
print(f"bare on-site energies minus mu = {ONSITE[0]:.1f}, {ONSITE[1]:.1f} eV")
print(f"Sigma(0) of orbitals 1, 2 = {SHIFT[0]:.1f}, {SHIFT[1]:.1f} eV")
print(f"lambda of orbitals 1, 2 = {LAMBDA[0]:.2f}, {LAMBDA[1]:.2f} (no unit)")
print(f"self-energy scale W = {WIDTH:.1f} eV")
print(f"Z of orbitals 1, 2 = {z_orbital[0]:.3f}, {z_orbital[1]:.3f} (no unit)")
print(f"occupied bands per k, bare H = {inside_bare / 1600:.4f} (no unit)")
print(f"occupied bands per k, A = {inside_static / 1600:.4f} (no unit)")
print(f"occupied bands per k, HQP = {inside_qp / 1600:.4f} (no unit)")

for angle in (0, 20, 45):
    unit = direction(angle)
    k_static = static_fermi(angle)
    k_bare = static_fermi(angle, 0 * SHIFT)
    for lam in (LAMBDA, np.array([0.25, 3.0]), np.array([8.0, 0.0])):
        k_full = brentq(lambda r: pole(r * unit, lam).real,
                        0.9 * k_static, 1.1 * k_static, xtol=1e-12)
        assert abs(k_full - k_static) < 1e-8
        if lam is LAMBDA:
            k_green = k_full
    k_vec = k_static * unit
    u = np.linalg.eigh(static_matrix(k_vec))[1][:, 0]
    v = np.linalg.eigh(qp_matrix(k_vec))[1][:, 0]
    zk = 1 / np.sum(u**2 / z_orbital)
    arithmetic = np.sum(u**2 * z_orbital)
    res = residue(k_vec)
    assert np.allclose(res, zk * np.outer(u, u), atol=1e-7)
    if angle == 0:
        assert abs(arithmetic - np.trace(res).real) > 0.05
    h = 3e-4
    grad_pole, grad_a = np.zeros(2), np.zeros(2)
    for axis in range(2):
        dk = h * np.eye(2)[axis]
        grad_pole[axis] = (pole(k_vec + dk) - pole(k_vec - dk)).real / (2 * h)
        d_matrix = (static_matrix(k_vec + dk) - static_matrix(k_vec - dk)) / (2 * h)
        grad_a[axis] = u @ d_matrix @ u
    assert np.allclose(grad_pole, zk * grad_a, atol=1e-4)
    speed_a, speed = np.linalg.norm(grad_a), np.linalg.norm(grad_pole)
    print(f"[{angle} deg] kF bare H = {k_bare:.4f} 1/angstrom")
    print(f"[{angle} deg] kF of A = {k_static:.4f}, of full G = {k_green:.4f} 1/angstrom")
    print(f"[{angle} deg] orbital-1 share: u = {u[0]**2:.4f}, v of HQP = {v[0]**2:.4f}")
    print(f"[{angle} deg] orbital-1 share in residue of G = "
          f"{(res[0, 0] / np.trace(res)).real:.4f}")
    print(f"[{angle} deg] Zk = {zk:.4f}, residue trace = {np.trace(res).real:.4f}, "
          f"arithmetic mean = {arithmetic:.4f}")
    print(f"[{angle} deg] speed from A = {speed_a:.4f}, from full G = {speed:.4f} eV angstrom")
    print(f"[{angle} deg] speed from full G = {speed * 1e-10 / HBAR_EV:.3e} m/s")


# ---- Away from the Fermi surface, along the axis -----------------------
def off_surface(k_length):
    k = np.array([k_length, 0.0])
    a_values, a_vectors = np.linalg.eigh(static_matrix(k))
    energies, vectors = np.linalg.eigh(qp_matrix(k))
    energy = energies[0]
    w = np.sqrt(z_orbital) * vectors[:, 0]
    u0, u1 = a_vectors.T
    mixing = (u1 @ w) / (u0 @ w)
    mixing_formula = energy * (u1 @ (u0 / z_orbital)) / a_values[1]
    half_width = -np.sum(w**2 * dynamic_sigma(energy, LAMBDA).imag)
    return energy, pole(k), half_width, mixing, mixing_formula, u0, vectors[:, 0], w


k_axis = static_fermi(0)
far, near = off_surface(k_axis - 0.02), off_surface(k_axis - 0.01)
energy_order = (np.log(abs((far[1].real - far[0]) / (near[1].real - near[0])))
                / np.log(far[0] / near[0]))
width_order = np.log(far[1].imag / near[1].imag) / np.log(far[0] / near[0])
mixing_order = (np.log(abs((far[3] - far[4]) / (near[3] - near[4])))
                / np.log(far[0] / near[0]))
# Finite distance and k-dependent coefficients shift the fitted powers slightly.
assert abs(energy_order - 3) < 0.3
assert abs(width_order - 2) < 0.2
assert abs(mixing_order - 2) < 0.3
assert abs(-near[1].imag / near[2] - 1) < 0.03

k_inner = 0.8 * k_axis
energy, full_pole, half_width, mixing, mixing_formula, u, v, w = off_surface(k_inner)
res = residue(np.array([k_inner, 0.0]))
share_green = (res[0, 0] / np.trace(res)).real
share_w = w[0]**2 / (w @ w)
assert abs(share_green - share_w) < 0.01
assert abs(share_green - u[0]**2) > 0.02
print(f"inner point on axis, k = {k_inner:.4f} 1/angstrom")
print(f"inner point: energy of A = {np.linalg.eigvalsh(static_matrix((k_inner, 0)))[0]:.5f} eV")
print(f"inner point: energy of HQP = {energy:.5f}, real part of pole = {full_pole.real:.5f} eV")
print(f"inner point: half-width formula = {half_width:.6f}, from pole = {-full_pole.imag:.6f} eV")
print(f"inner point: orbital-1 share u = {u[0]**2:.4f}, v = {v[0]**2:.4f}")
print(f"inner point: orbital-1 share w = {share_w:.4f}, residue of G = {share_green:.4f}")
print(f"inner point: |mixing| = {abs(mixing):.4f}, first order = {abs(mixing_formula):.4f}")
print(f"power of energy error = {energy_order:.3f} (no unit)")
print(f"power of half-width = {width_order:.3f} (no unit)")
print(f"power of first-order mixing error = {mixing_order:.3f} (no unit)")
print("tests ok")
```

Output:

```
lattice constant = 4.0 angstrom
hoppings t1, t2, hybridization t12 = 0.3, 0.5, 0.3 eV
bare on-site energies minus mu = 1.5, 1.4 eV
Sigma(0) of orbitals 1, 2 = -0.2, 0.2 eV
lambda of orbitals 1, 2 = 3.00, 0.25 (no unit)
self-energy scale W = 2.0 eV
Z of orbitals 1, 2 = 0.250, 0.800 (no unit)
occupied bands per k, bare H = 0.1375 (no unit)
occupied bands per k, A = 0.1000 (no unit)
occupied bands per k, HQP = 0.1000 (no unit)
[0 deg] kF bare H = 0.3927 1/angstrom
[0 deg] kF of A = 0.3407, of full G = 0.3407 1/angstrom
[0 deg] orbital-1 share: u = 0.4058, v of HQP = 0.6861
[0 deg] orbital-1 share in residue of G = 0.4058
[0 deg] Zk = 0.4227, residue trace = 0.4227, arithmetic mean = 0.5768
[0 deg] speed from A = 0.9723, from full G = 0.4109 eV angstrom
[0 deg] speed from full G = 6.243e+04 m/s
[20 deg] kF bare H = 0.3234 1/angstrom
[20 deg] kF of A = 0.2698, of full G = 0.2698 1/angstrom
[20 deg] orbital-1 share: u = 0.2471, v of HQP = 0.5123
[20 deg] orbital-1 share in residue of G = 0.2471
[20 deg] Zk = 0.5182, residue trace = 0.5182, arithmetic mean = 0.6641
[20 deg] speed from A = 2.4266, from full G = 1.2576 eV angstrom
[20 deg] speed from full G = 1.911e+05 m/s
[45 deg] kF bare H = 0.2812 1/angstrom
[45 deg] kF of A = 0.2275, of full G = 0.2275 1/angstrom
[45 deg] orbital-1 share: u = 0.0000, v of HQP = 0.0000
[45 deg] orbital-1 share in residue of G = 0.0000
[45 deg] Zk = 0.8000, residue trace = 0.8000, arithmetic mean = 0.8000
[45 deg] speed from A = 3.3941, from full G = 2.7153 eV angstrom
[45 deg] speed from full G = 4.125e+05 m/s
inner point on axis, k = 0.2725 1/angstrom
inner point: energy of A = -0.07253 eV
inner point: energy of HQP = -0.03640, real part of pole = -0.03639 eV
inner point: half-width formula = 0.000635, from pole = 0.000635 eV
inner point: orbital-1 share u = 0.2980, v = 0.5078
inner point: orbital-1 share w = 0.2438, residue of G = 0.2438
inner point: |mixing| = 0.0612, first order = 0.0724
power of energy error = 2.901 (no unit)
power of half-width = 1.974 (no unit)
power of first-order mixing error = 2.146 (no unit)
tests ok
```
